\section*{Regenerating a titanium sponge getter: equilibrium and time}

A bed of titanium sponge takes up hydrogen in the vacuum system of a wafer deposition tool. I want to know how long it must be pumped at a fixed temperature $T$ to bring its loading from $q_i$ down to $q_f<q_i$.

\textbf{Conventions.} The loading $q$ is the dissolved hydrogen per gram of getter, counted as the pressure--volume product of the equivalent H$_2$ at the gas temperature $T_g$. Its unit is $\mathrm{Pa\,m^3\,g^{-1}}$. The getter mass is $M$. The backing pump removes a volume $S$ of gas per unit time, measured at $T_g$ and at the pressure $p$ over the bed. I write $\log$ for the logarithm to base 10, and $K_0=1~\mathrm{Pa\,(Pa\,m^3\,g^{-1})^{-2}}$ for the unit of the equilibrium constant. The claim has two parts:
\begin{equation}
p=K(T)\,q^2,\qquad \log\frac{K}{K_0}=A-\frac{B}{T},
\label{iso}
\end{equation}
\begin{equation}
t=\frac{M}{SK}\left(\frac1{q_f}-\frac1{q_i}\right).
\label{time}
\end{equation}
I derive both parts twice.

\section*{Route 1: chemical potentials and a rate equation}

\textbf{Isotherm.} I treat the gas as ideal and the dissolved atoms as a dilute ideal solution. Per mole of H$_2$ and per mole of H, the chemical potentials are
\begin{equation}
\mu_g=\mu_g^\circ(T)+RT\ln\frac{p}{p^\circ},\qquad
\mu_H=\mu_H^\circ(T)+RT\ln\frac{q}{q^\circ},
\end{equation}
with $p^\circ=1~\mathrm{Pa}$ and $q^\circ=1~\mathrm{Pa\,m^3\,g^{-1}}$. One molecule supplies two dissolved atoms, so equilibrium requires $\mu_g=2\mu_H$. I set $2\mu_H^\circ-\mu_g^\circ=\Delta H-T\Delta S$, where $\Delta H$ and $\Delta S$ belong to the dissolution of one mole of H$_2$. Then
\begin{equation}
\frac{p}{p^\circ}=\left(\frac{q}{q^\circ}\right)^2
\exp\left(\frac{\Delta H}{RT}-\frac{\Delta S}{R}\right).
\end{equation}
The square comes from the dissociation. If $\Delta H$ and $\Delta S$ do not depend on $T$, taking the logarithm gives (\ref{iso}) with
\begin{equation}
A=-\frac{\Delta S}{R\ln 10},\qquad B=-\frac{\Delta H}{R\ln 10}.
\end{equation}
A positive $B$ therefore means that dissolution releases heat, and that $K$ rises with temperature.

\textbf{Time.} The bed holds the amount $Mq$, and the pump removes $Sp$ per unit time. I neglect the hydrogen stored in the gas and keep $p$ at its equilibrium value for the current loading. Conservation of hydrogen then reads
\begin{equation}
M\frac{dq}{dt}=-Sp=-SKq^2.
\end{equation}
At fixed $T$ the factor $K$ is constant, and the variables separate:
\begin{equation}
\int_0^t dt'=-\frac{M}{SK}\int_{q_i}^{q_f}\frac{dq}{q^2}
=\frac{M}{SK}\left(\frac1{q_f}-\frac1{q_i}\right).
\end{equation}
This is (\ref{time}). Solved for the loading at time $t$, it reads
\begin{equation}
q(t)=\frac{q_i}{1+SKq_it/M}.
\end{equation}

\section*{Route 2: surface rates and pump strokes}

Here I use neither chemical potentials nor a differential equation.

\textbf{Isotherm.} Molecules arrive at the surface, dissociate and dissolve at a rate $a(T)\,p$ per gram. To leave, two atoms must meet and recombine. If the atoms are distributed independently, the number of such meetings is proportional to $q^2$, so the release rate per gram is $d(T)\,q^2$. At equilibrium the two rates are equal:
\begin{equation}
a\,p=d\,q^2\quad\Rightarrow\quad p=Kq^2,\qquad K=\frac da .
\end{equation}
I take $a=a_0e^{-E_a/RT}$ and $d=d_0e^{-E_d/RT}$ with constant prefactors and activation energies. This gives (\ref{iso}) again, now with
\begin{equation}
A=\log\frac{d_0}{a_0K_0},\qquad B=\frac{E_d-E_a}{R\ln 10}.
\end{equation}
Comparison with Route 1 gives $\Delta H=E_a-E_d$.

\textbf{Time.} I replace the pump by a sequence of strokes. In each stroke an empty volume $v$ at $T_g$ is opened to the bed, fills to the equilibrium pressure, and is closed and emptied elsewhere. Let $q_n$ be the loading after stroke $n$, with $q_0=q_i$. The hydrogen balance of one stroke is
\begin{equation}
Mq_{n-1}=Mq_n+vKq_n^2 .
\label{stroke}
\end{equation}
I divide by $Mq_nq_{n-1}$ and rearrange:
\begin{equation}
\frac1{q_n}-\frac1{q_{n-1}}=\frac{vK}{M}\,\frac{q_n}{q_{n-1}} .
\end{equation}
The last ratio can be bounded. By (\ref{stroke}), $q_{n-1}/q_n=1+vKq_n/M$, and $q_n<q_i$. With $\varepsilon=vKq_i/M$ this means $1<q_{n-1}/q_n<1+\varepsilon$. Summing over $N$ strokes, where the left side telescopes, I get
\begin{equation}
\frac{1}{1+\varepsilon}\,\frac{NvK}{M}<\frac1{q_N}-\frac1{q_i}<\frac{NvK}{M}.
\label{squeeze}
\end{equation}
A pump of speed $S$ makes $S/v$ strokes per unit time, so $Nv=St$. I now hold $t$ fixed and let $N\to\infty$. Then $v=St/N$ and $\varepsilon$ both tend to zero, and the two bounds close on
\begin{equation}
\frac1{q(t)}-\frac1{q_i}=\frac{SKt}{M}.
\end{equation}
Setting $q(t)=q_f$ reproduces (\ref{time}). For strokes of finite size, (\ref{squeeze}) also shows that the time to reach $q_N$ exceeds (\ref{time}) by a fraction smaller than $\varepsilon$.

\section*{Numbers for a model bed}

I take $M=$ 500 g of sponge at 600 $^\circ$C, that is $T=$ 873.15 K, and a pump with $S=$ 0.01 $\mathrm{m^3\,s^{-1}}$ for gas at $T_g=$ 300 K. The loading is to fall from $q_i=$ 1 to $q_f=$ 0.02 $\mathrm{Pa\,m^3\,g^{-1}}$. For the isotherm I use the assumed parameters $A=$ 8.5 and $B=$ 5000 K, so the pressures and times below are those of a model getter. This $B$ corresponds to $\Delta H=$ −95.7 kJ per mole of H$_2$.

With a titanium atomic mass of 47.867 amu, the initial loading amounts to $2q_im_{\mathrm{Ti}}/(k_BT_g)=$ 0.0384 hydrogen atoms per titanium atom, where $m_{\mathrm{Ti}}$ is the mass of one atom.

The isotherm gives $K=$ 594 $K_0$. The equilibrium pressure is 594 Pa at the start and 0.238 Pa at the end. Equation (\ref{time}) gives
\begin{equation}
t=68.8~\mathrm{min}.
\end{equation}
The first nine tenths of the initial hydrogen leave in 12.6 min. The rest of the time goes into the step from $q_i/10$ to $q_f$, because the release rate falls as $q^2$.

To see what sets the time, I write (\ref{time}) as
\begin{equation}
t=\frac{M}{SKq_f}\left(1-\frac{q_f}{q_i}\right)<\frac{M}{SKq_f}.
\end{equation}
At fixed $M$, $S$ and $T$, and for $q_f\ll q_i$, the final loading sets the time. Here the bound is 70.2 min, whatever the initial loading. Doubling $q_i$ multiplies $t$ by 1.01, whereas halving $q_f$ multiplies it by 2.02. Temperature acts through $K$: a bed hotter by 50 K regenerates faster by a factor of 2.04.

\section*{What each route assumes}

\textbf{Both routes.} The hydrogen forms a single dilute solution, uniform throughout the bed. $M$, $S$ and $T$ are constant, the pressure is the same at the bed and at the pump inlet, and no hydrogen returns from the pump or enters from elsewhere.

\textbf{Route 1.} The isotherm needs an ideal gas, an ideal dilute solution, and values of $\Delta H$ and $\Delta S$ independent of temperature. The rate equation needs equilibrium between bed and gas at every moment, and a negligible gas inventory. The second premise can be relaxed. If a chamber volume $V$ of gas at $T_g$ is pumped along with the bed, the inventory is $Mq+VKq^2$, and the same integration gives
\begin{equation}
t_V=\frac{M}{SK}\left(\frac1{q_f}-\frac1{q_i}\right)+\frac{2V}{S}\ln\frac{q_i}{q_f}.
\end{equation}
For an assumed $V=$ 0.02 $\mathrm{m^3}$ the added term is 15.6 s, less than a hundredth of $t$.

\textbf{Route 2.} The isotherm needs uptake proportional to $p$, release by independent pairs, and Arrhenius coefficients with constant parameters. The stroke argument needs an ideal gas, no gas volume besides $v$, and sorption fast enough to reach equilibrium within each stroke. I therefore let the rates $a$ and $d$ grow at fixed ratio $K$ first, and let $v$ shrink afterwards. For an assumed stroke volume of 0.001 $\mathrm{m^3}$, $\varepsilon$ is 0.119\,\%.

The rates of Route 2 also show what finite sorption speed does to continuous pumping. With the gas inventory neglected, the net release equals the pumped flow, $M(dq^2-ap)=Sp$, so that
\begin{equation}
p=\frac{Kq^2}{1+S/(Ma)} .
\end{equation}
The time (\ref{time}) is then multiplied by $1+S/(Ma)$. The equilibrium premise shared by the two routes thus amounts to $S\ll Ma$: the pump must be slow compared with the bed's own uptake speed $Ma$.